# Metastable coherence and barrierless dislocation entry in a Frank–van der Merwe chain: a program that tests the result

```python
# RESULT UNDER TEST: a long Frank-van der Merwe chain with free ends,
#   E = sum K/2 (u[n+1]-u[n]-d)^2 + sum W sin^2(pi u[n]),
# has a coherent ground state up to misfit d_c = 2/(pi l), l = sqrt(K/2W),
# and a coherent local minimum up to d_s = 1/l = (pi/2) d_c, where
# dislocations enter from the ends without a barrier. Both thresholds are
# those of the continuum limit, l >> 1.
# u: displacement in substrate periods b; d: misfit; K: spring constant
# times b^2 (eV); W: substrate barrier per atom (eV); l: width in periods;
# c: spring anharmonicity, bond energy K (e^2/2 - c e^3/6) at bond strain e.
import numpy as np
from scipy.linalg import (solve_banded, eigh_tridiagonal,
                          cholesky_banded, cho_solve_banded)
from scipy.optimize import brentq
from scipy.constants import e as q_e, k as k_B

pi = np.pi


def energy(u, d, K, W, c=0.0):
    e = np.diff(u) - d
    return K*np.sum(e**2/2 - c*e**3/6) + W*np.sum(np.sin(pi*u)**2)


def gradient(u, d, K, W, c=0.0):
    e = np.diff(u) - d
    tension = K*(e - c*e**2/2)
    g = pi*W*np.sin(2*pi*u)
    g[1:] += tension
    g[:-1] -= tension
    return g


def hessian(u, d, K, W, c=0.0):
    h = K*(1 - c*(np.diff(u) - d))
    diag = 2*pi**2*W*np.cos(2*pi*u)
    diag[1:] += h
    diag[:-1] += h
    return diag, -h


def newton(u, d, K, W, c=0.0, mirror=True):
    """Stationary state near u; mirror keeps the inversion symmetry."""
    u = u.copy()
    for _ in range(60):
        g = gradient(u, d, K, W, c)
        if np.max(np.abs(g)) < 1e-10:
            return u
        diag, off = hessian(u, d, K, W, c)
        ab = np.zeros((3, len(u)))
        ab[0, 1:], ab[1], ab[2, :-1] = off, diag, off
        step = solve_banded((1, 1), ab, -g)
        if mirror:
            step = (step - step[::-1])/2
        u += step
        if not np.all(np.isfinite(u)) or np.max(np.abs(u)) > 20:
            return None
    return None


def lowest(u, d, K, W, c=0.0, count=1):
    diag, off = hessian(u, d, K, W, c)
    return eigh_tridiagonal(diag, off, eigvals_only=True, select='i',
                            select_range=(0, count - 1))


def trial(N, l, right, left, kink=False):
    """Starting shape: relaxed tails at the ends, optional central kink."""
    x = np.arange(N) + 0.5

    def tail(u_end, dist):
        return 2/pi*np.arctan(np.tan(pi*u_end/2)*np.exp(-pi*dist/l))
    u = tail(right, N - x) - tail(left, x)
    if kink:
        arg = np.clip(pi*(x - N/2)/l, -300, 300)
        u = u + 2/pi*np.arctan(np.exp(arg))
    return u


def entry_misfit(N, K, W, c=0.0):
    """Largest misfit at which the coherent state is a local minimum."""
    l = np.sqrt(K/(2*W))
    d = 0.8/l
    u1 = np.arcsin(0.8)/pi
    u = newton(trial(N, l, u1, u1), d, K, W, c)
    assert u is not None and lowest(u, d, K, W, c)[0] > 0
    step = 0.05/l
    while step > 1e-8/l:
        v = newton(u, d + step, K, W, c)
        if (v is not None and np.max(np.abs(v)) < 0.6
                and lowest(v, d + step, K, W, c)[0] > 0):
            u, d = v, d + step
        else:
            step /= 2
    return d


def equilibrium_misfit(N, K, W, c=0.0):
    """Misfit at which one central dislocation costs no energy."""
    l = np.sqrt(K/(2*W))

    def cost(d):
        u1 = np.arcsin(d*l)/pi
        coherent = newton(trial(N, l, u1, u1), d, K, W, c)
        kinked = newton(trial(N, l, u1, u1, True), d, K, W, c)
        assert coherent is not None and kinked is not None
        return energy(kinked, d, K, W, c) - energy(coherent, d, K, W, c)
    ref = 2/(pi*l)
    return brentq(cost, 0.8*ref, 1.25*ref, xtol=1e-12)


def relax(u, d, K, W, steps, dt=0.5):
    """Overdamped motion, springs implicit and substrate force explicit."""
    N = len(u)
    ab = np.zeros((2, N))
    ab[0, 1:] = -dt*K
    ab[1] = 1 + 2*dt*K
    ab[1, 0] = ab[1, -1] = 1 + dt*K
    factor = (cholesky_banded(ab), False)
    u = u.copy()
    for _ in range(steps):
        rhs = u - dt*pi*W*np.sin(2*pi*u)
        rhs[-1] += dt*K*d
        rhs[0] -= dt*K*d
        u = cho_solve_banded(factor, rhs, check_finite=False)
    return u


def barrier_shape(s):
    return np.sqrt(1 - s*s) - s*np.arccos(s)


# ---- example parameters (round values) ----
b_nm, K, W, misfit = 0.32, 75.0, 0.06, 0.03
l = np.sqrt(K/(2*W))
d_c, d_s = 2/(pi*l), 1/l
N = int(round(20*l))
E_kink = 2*K/(pi*l)

# ---- thresholds of the discrete chain against the formulas ----
table = []
for width in (5, 10, 25):
    W_t = K/(2*width**2)
    de = equilibrium_misfit(20*width, K, W_t)
    ds = entry_misfit(20*width, K, W_t)
    table.append((width, de, ds, ds/de))
    if width >= 10:
        assert abs((ds*width - 1)*width**2/(pi**2/24) - 1) < 0.1
        assert abs((1 - de*pi*width/2)*width**2/(pi**2/72) - 1) < 0.1
        assert abs((ds/de/(pi/2) - 1)*width**2/(pi**2/18) - 1) < 0.1
de_num, ds_num = table[-1][1:3]
assert abs(ds_num/de_num - pi/2) < 0.003

# ---- entry saddle and barrier ----
s = misfit*l
u1 = np.arcsin(s)/pi
low = newton(trial(N, l, u1, u1), misfit, K, W)
top = newton(trial(N, l, 1 - u1, u1), misfit, K, W, mirror=False)
assert low is not None and top is not None
assert lowest(low, misfit, K, W)[0] > 0
two = lowest(top, misfit, K, W, count=2)
assert two[0] < 0 < two[1]
barrier_num = energy(top, misfit, K, W) - energy(low, misfit, K, W)
barrier = E_kink*barrier_shape(s)
assert abs(barrier_num/barrier - 1) < 0.01
near = 1e-3
assert abs(barrier_shape(1 - near)/(2*np.sqrt(2)/3*near**1.5) - 1) < 0.01

# ---- motion just below and just above the entry misfit ----
entered = []
for factor in (0.99, 1.01):
    u = relax(np.zeros(N), factor*d_s, K, W, 6000)
    entered.append(int(np.floor(u[-1] + 0.5) - np.floor(u[0] + 0.5)))
assert entered[0] == 0 and entered[1] >= 2

# ---- which state is lowest on either side of the equilibrium misfit ----
best = []
for factor in (0.9, 1.1):
    levels = [energy(relax(np.linspace(0, m, N), factor*d_c, K, W, 2000),
                     factor*d_c, K, W) for m in range(4)]
    best.append(int(np.argmin(levels)))
assert best[0] == 0 and best[1] > 0

# ---- thickness: stiffness K proportional to the number of layers ----
thick_ratio = pi**2/4
ds_thick = entry_misfit(800, K*thick_ratio, W)
assert abs(ds_thick/de_num - 1) < 0.003

# ---- short chain ----
N_short = 100
de_short = equilibrium_misfit(N_short, K, W)
ds_short = entry_misfit(N_short, K, W)

# ---- anharmonic springs ----
c_anh = 6.0


def phi(e):
    return K*(e**2/2 - c_anh*e**3/6)


def dphi(e):
    return K*(e - c_anh*e**2/2)


nodes, weights = np.polynomial.legendre.leggauss(40)


def anharmonic_cost(d):
    total = 0.0
    for x, w in zip((nodes + 1)/2, weights/2):
        site = W*np.sin(pi*x)**2
        slope = brentq(lambda p: p*dphi(p - d) - phi(p - d) + phi(-d)
                       - site, 0, 0.08, xtol=1e-14)
        total += w*dphi(slope - d)
    return total


ds_anh = brentq(lambda d: phi(-d) - W, 0.5*d_s, 1.5*d_s)
de_anh = brentq(anharmonic_cost, 0.8*d_c, 1.25*d_c)
assert abs(entry_misfit(N, K, W, c_anh)/ds_anh - 1) < 0.003
assert abs(equilibrium_misfit(N, K, W, c_anh)/de_anh - 1) < 0.003

# ---- free substrate layer as stiff as the film: effective K is halved ----
M = 200
l_two = np.sqrt(K/2/(2*W))
d_two = 0.9/l_two
lap = 2*np.eye(M) - np.eye(M, k=1) - np.eye(M, k=-1)
lap[0, 0] = lap[-1, -1] = 1
pull = np.zeros(M)
pull[0], pull[-1] = K*d_two, -K*d_two
film, base = np.zeros(M), np.zeros(M)
for _ in range(40):
    v = film - base
    f = pi*W*np.sin(2*pi*v)
    g = np.concatenate([K*lap @ film + pull + f, K*lap @ base - f])
    if np.max(np.abs(g)) < 1e-9:
        break
    D = np.diag(2*pi**2*W*np.cos(2*pi*v))
    H = np.block([[K*lap + D, -D], [-D, K*lap + D]])
    H += np.ones((2*M, 2*M))/(2*M)   # fixes the free common translation
    step = np.linalg.solve(H, -g)
    film, base = film + step[:M], base + step[M:]
assert np.max(np.abs(g)) < 1e-9
end_formula = trial(M, l_two, np.arcsin(0.9)/pi, np.arcsin(0.9)/pi)[-1]
assert abs((film - base)[-1] - end_formula) < 0.005

# ---- temperature: rigid ribbon of rows gives an upper bound ----
T, rows, attempt, hold = 1000.0, 20, 1e12, 100.0
kT = k_B*T/q_e
life_one = np.exp(barrier/kT)/attempt
life_ribbon = np.exp(rows*barrier/kT)/attempt
need = kT*np.log(attempt*hold)
s_hot = brentq(lambda x: rows*E_kink*barrier_shape(x) - need, 0.01, 0.99999)

print("INPUTS")
print(f"substrate period b = {b_nm:.2f} nm")
print(f"spring energy K = {K:.1f} eV")
print(f"substrate barrier W = {W:.3f} eV per atom")
print(f"example misfit = {100*misfit:.2f} %")
sheet = K*q_e/(np.sqrt(3)/2*(b_nm*1e-9)**2)
print(f"K per hexagonal cell area = {sheet:.0f} N/m")
print(f"chain length N = {N} atoms = {N*b_nm:.0f} nm")
print("THRESHOLDS")
print(f"width l = {l:.2f} periods = {l*b_nm:.2f} nm")
print(f"equilibrium misfit, formula = {100*d_c:.4f} %")
print(f"equilibrium misfit, discrete chain = {100*de_num:.4f} %")
print(f"entry misfit, formula = {100*d_s:.4f} %")
print(f"entry misfit, discrete chain = {100*ds_num:.4f} %")
print(f"pi/2 = {pi/2:.5f}")
for width, de, ds, ratio in table:
    pred = pi/2*(1 + pi**2/(18*width**2))
    print(f"l = {width}: ratio discrete {ratio:.5f}, corrected {pred:.5f}")
print(f"strain energy per atom at entry = {K*d_s**2/2:.4f} eV")
print(f"entry/equilibrium thickness ratio = {thick_ratio:.4f}")
print("EXAMPLE MISFIT")
print(f"s = misfit * l = {s:.4f}")
print(f"end displacement, minimum, formula = {u1:.4f} periods")
print(f"end displacement, saddle, formula = {1-u1:.4f} periods")
print(f"dislocation energy at zero misfit = {E_kink:.4f} eV")
print(f"dislocation energy at this misfit = {E_kink-K*misfit:.4f} eV")
print(f"entry barrier, formula = {barrier:.4f} eV")
print(f"entry barrier, discrete chain = {barrier_num:.4f} eV")
print(f"barrier at equilibrium misfit = {E_kink*barrier_shape(2/pi):.4f} eV")
print(f"same, over E_kink = {barrier_shape(2/pi):.4f}")
print(f"dislocations inside after 6000 steps, 0.99 d_s: {entered[0]}")
print(f"dislocations inside after 6000 steps, 1.01 d_s: {entered[1]}")
print(f"lowest of 0..3 dislocations at 0.9 d_c: {best[0]}")
print(f"lowest of 0..3 dislocations at 1.1 d_c: {best[1]}")
print("NEGLECTED EFFECTS")
print(f"short chain N = {N_short}: equilibrium {100*de_short:.4f} %")
print(f"short chain N = {N_short}: entry {100*ds_short:.4f} %")
print(f"short chain ratio = {ds_short/de_short:.4f}")
print(f"anharmonic continuum c = {c_anh:.1f}: equilibrium {100*de_anh:.3f} %")
print(f"anharmonic continuum entry = {100*ds_anh:.3f} %")
print(f"anharmonic continuum ratio = {ds_anh/de_anh:.4f}")
print(f"free equal substrate layer: equilibrium {100*2/(pi*l_two):.3f} %")
print(f"free equal substrate layer: entry {100/l_two:.3f} %")
print(f"W halved: equilibrium {100*d_c/np.sqrt(2):.3f} %")
print(f"W halved: entry {100*d_s/np.sqrt(2):.3f} %")
print(f"temperature = {T:.0f} K, kT = {kT:.4f} eV")
print(f"attempt rate = {attempt:.0e} 1/s, hold time = {hold:.0f} s")
print(f"one row: barrier/kT = {barrier/kT:.2f}, life = {life_one:.1e} s")
print(f"ribbon of {rows} rows: barrier bound = {rows*barrier:.2f} eV")
print(f"ribbon life bound = {life_ribbon:.1e} s")
print(f"ribbon misfit bound for the hold = {100*s_hot*d_s:.3f} %")
print("tests ok")
```

Output:

```
INPUTS
substrate period b = 0.32 nm
spring energy K = 75.0 eV
substrate barrier W = 0.060 eV per atom
example misfit = 3.00 %
K per hexagonal cell area = 136 N/m
chain length N = 500 atoms = 160 nm
THRESHOLDS
width l = 25.00 periods = 8.00 nm
equilibrium misfit, formula = 2.5465 %
equilibrium misfit, discrete chain = 2.5459 %
entry misfit, formula = 4.0000 %
entry misfit, discrete chain = 4.0026 %
pi/2 = 1.57080
l = 5: ratio discrete 1.60954, corrected 1.60525
l = 10: ratio discrete 1.57962, corrected 1.57941
l = 25: ratio discrete 1.57218, corrected 1.57217
strain energy per atom at entry = 0.0600 eV
entry/equilibrium thickness ratio = 2.4674
EXAMPLE MISFIT
s = misfit * l = 0.7500
end displacement, minimum, formula = 0.2699 periods
end displacement, saddle, formula = 0.7301 periods
dislocation energy at zero misfit = 1.9099 eV
dislocation energy at this misfit = -0.3401 eV
entry barrier, formula = 0.2280 eV
entry barrier, discrete chain = 0.2284 eV
barrier at equilibrium misfit = 0.4021 eV
same, over E_kink = 0.2105
dislocations inside after 6000 steps, 0.99 d_s: 0
dislocations inside after 6000 steps, 1.01 d_s: 8
lowest of 0..3 dislocations at 0.9 d_c: 0
lowest of 0..3 dislocations at 1.1 d_c: 3
NEGLECTED EFFECTS
short chain N = 100: equilibrium 2.5596 %
short chain N = 100: entry 4.0028 %
short chain ratio = 1.5638
anharmonic continuum c = 6.0: equilibrium 2.471 %
anharmonic continuum entry = 3.854 %
anharmonic continuum ratio = 1.5595
free equal substrate layer: equilibrium 3.601 %
free equal substrate layer: entry 5.657 %
W halved: equilibrium 1.801 %
W halved: entry 2.828 %
temperature = 1000 K, kT = 0.0862 eV
attempt rate = 1e+12 1/s, hold time = 100 s
one row: barrier/kT = 2.65, life = 1.4e-11 s
ribbon of 20 rows: barrier bound = 4.56 eV
ribbon life bound = 9.6e+10 s
ribbon misfit bound for the hold = 3.280 %
tests ok
```
